EXACT DIAGONALISATION OF THE INDEPENDENT BOSON MODEL

1. STATEMENT

One fermion level is coupled linearly to a set of harmonic modes:

H = ε c†c + Σ_q w_q b_q†b_q + c†c Σ_q g_q (b_q + b_q†).   (1)

Premises and conventions

• The level is a single spin orbital. Its operators obey cc† + c†c = 1 and c² = 0. The occupation operator is n = c†c.
• The number of modes is finite. The boson operators obey [b_q, b_p†] = δ_qp and [b_q, b_p] = 0, and they commute with c and c†.
• w_q > 0 is the energy of one boson of mode q, that is, ħ times its angular frequency. The coupling energies g_q are real and may have either sign.
• Zero-point energies are left out of H.
• |n; {m_q}⟩ is the state with level occupation n = 0 or 1 and m_q undisplaced bosons in mode q. The state |n; 0⟩ has all m_q = 0.
• Operator identities act on vectors for which every power of the boson number has a finite expectation value. The operators b_q and b_q† and the exponentials used below map this set into itself.

Define

λ_q = g_q/w_q,  A = Σ_q λ_q (b_q† − b_q),  U = exp(nA),
Δ = Σ_q g_q²/w_q,  M = Σ_q λ_q².   (2)

Results

(a) The transformed Hamiltonian has no coupling term:

U H U† = (ε − Δ) n + Σ_q w_q b_q†b_q.   (3)

(b) The vectors U†|n; {m_q}⟩ form a complete orthonormal set of eigenvectors of H, with energies

E(n, {m_q}) = (ε − Δ) n + Σ_q w_q m_q.   (4)

(c) The lowest state with the level filled, called the dressed state below, has

⟨b_q⟩ = −g_q/w_q,  Σ_q ⟨b_q†b_q⟩ = M = Σ_q g_q²/w_q².   (5)

Its boson number is distributed by a Poisson law of mean M.

(d) If the level is filled suddenly from the state |0; 0⟩, the spectrum consists of lines at ε − Δ + Σ_q w_q m_q with weights

P({m_q}) = Π_q exp(−λ_q²) λ_q^(2m_q)/m_q!.   (6)

Weights that belong to the same energy add. The mean energy of this spectrum is ε and its variance is Σ_q g_q².

2. PROOF

Step 1. The transformation is unitary.

The occupation operator is idempotent, because

n² = c†(cc†)c = c†(1 − c†c)c = c†c − c†c†cc = n.   (7)

The last equality uses c² = 0. The eigenvalues of n are therefore 0 and 1.

The operator n is Hermitian. The operator A is anti-Hermitian, since the λ_q are real and (b_q† − b_q)† = −(b_q† − b_q). The two commute, so (nA)† = A†n = −nA. Hence U† = exp(−nA) and UU† = U†U = 1.

On the empty level U acts as the identity. On the filled level it acts as exp(A), which displaces all modes.

Step 2. The boson operators are shifted.

Let s be a real parameter and define

B_q(s) = exp(s nA) b_q exp(−s nA).

Differentiation gives

dB_q/ds = exp(s nA) [nA, b_q] exp(−s nA).

The commutator follows from [b_q†, b_q] = −1:

[nA, b_q] = n λ_q [b_q† − b_q, b_q] = −λ_q n.

Since n commutes with nA, the two exponentials cancel and dB_q/ds = −λ_q n. The right side does not depend on s. Integration from s = 0, where B_q = b_q, to s = 1 gives

U b_q U† = b_q − λ_q n.   (8)

The Hermitian conjugate is

U b_q† U† = b_q† − λ_q n.   (9)

Step 3. The fermion operator acquires a boson factor.

The same method is applied to C(s) = exp(s nA) c exp(−s nA). From nc = c†cc = 0 and cn = cc†c = (1 − c†c)c = c it follows that [n, c] = −c, and therefore [nA, c] = −cA. Because A commutes with nA,

dC/ds = −C(s) A,  C(0) = c.

The solution at s = 1 is

U c U† = c exp(−A),  U c† U† = c† exp(A).   (10)

The two boson factors cancel in the occupation: U n U† = c† exp(A) exp(−A) c = n. This agrees with the fact that n commutes with nA.

Step 4. The coupling cancels.

A product is transformed factor by factor, since U†U = 1 can be inserted between the factors. The boson energy of mode q becomes

w_q (b_q† − λ_q n)(b_q − λ_q n)
= w_q b_q†b_q − w_q λ_q n (b_q + b_q†) + w_q λ_q² n²
= w_q b_q†b_q − g_q n (b_q + b_q†) + (g_q²/w_q) n.   (11)

The last line uses w_q λ_q = g_q and n² = n. The coupling becomes

g_q n (b_q + b_q† − 2λ_q n) = g_q n (b_q + b_q†) − 2(g_q²/w_q) n.   (12)

In the sum of (11) and (12) the linear terms cancel. The constants combine as 1 − 2 = −1, which leaves

w_q b_q†b_q − (g_q²/w_q) n.

Summation over q and addition of the unchanged term ε n give (3). This proves (a).

The order of U and U† matters. The reverse product U†HU replaces b_q by b_q + λ_q n, and the same algebra yields

U†HU = (ε + 3Δ) n + Σ_q w_q b_q†b_q + 2n Σ_q g_q (b_q + b_q†).   (13)

The coupling is then doubled instead of removed.

Step 5. All eigenvectors are found.

The right side of (3) is a sum of number operators. Each state |n; {m_q}⟩ is an eigenvector of it, with the eigenvalue (4). Since H = U†(UHU†)U,

H U†|n; {m_q}⟩ = U†(UHU†)|n; {m_q}⟩ = E(n, {m_q}) U†|n; {m_q}⟩.

The number states form a complete orthonormal set, and a unitary operator maps such a set onto another. No eigenvector is therefore missing, which proves (b).

Because all w_q are positive, the lowest energy with n = 1 belongs to m_q = 0 for every mode. The dressed state is

|D⟩ = U†|1; 0⟩ = exp(−A)|1; 0⟩,  E_D = ε − Δ.   (14)

The lowest state with n = 0 is |0; 0⟩ at energy zero, and its modes are not displaced. The dressed state is the ground state of the whole model if ε < Δ.

Step 6. The shift is a completed square.

The displacement and the energy can be checked without U. For n = 1, introduce for each mode the dimensionless coordinate x_q = (b_q + b_q†)/√2 and the momentum p_q = (b_q − b_q†)/(i√2). Then b_q†b_q = (x_q² + p_q² − 1)/2, and the part of H that belongs to mode q reads

(w_q/2)(p_q² + x_q² − 1) + √2 g_q x_q
= (w_q/2)[p_q² + (x_q + √2 λ_q)² − 1] − g_q²/w_q.   (15)

This is the original oscillator with its minimum moved to x_q = −√2 λ_q and its energy lowered by g_q²/w_q. The boson energy w_q is unchanged, because the coupling is linear in x_q and leaves the curvature as it was.

Step 7. The displacement and the boson number follow.

For any filled eigenvector U†|1; {m_q}⟩, equation (8) gives

⟨b_q⟩ = ⟨1; {m_q}| U b_q U† |1; {m_q}⟩ = ⟨1; {m_q}| b_q − λ_q |1; {m_q}⟩ = −λ_q.   (16)

The expectation value of b_q in a number state vanishes, so the constant remains. For the boson number the terms linear in b_q and b_q† vanish in the same way:

⟨b_q†b_q⟩ = ⟨1; {m_q}| (b_q† − λ_q)(b_q − λ_q) |1; {m_q}⟩ = m_q + λ_q².   (17)

Setting m_q = 0 and summing over the modes gives (5).

These values divide the energy of the dressed state into parts. The displaced modes store Σ_q w_q λ_q² = Δ. The coupling contributes Σ_q 2g_q⟨b_q⟩ = −2Δ. The sum is −Δ, in agreement with (14).

Step 8. The boson number obeys a Poisson law.

Equation (8) can be written b_q U† = U†(b_q − λ_q n). Applied to |1; 0⟩ it gives

b_q |D⟩ = −λ_q |D⟩.   (18)

Because exp(−A) is a product of one factor for each mode, |D⟩ is a product of single-mode states. Let a_m be the amplitude of m bosons in mode q. Since b_q lowers m + 1 bosons to m with the factor √(m + 1), equation (18) requires

√(m + 1) a_(m+1) = −λ_q a_m,  so  a_m = a_0 (−λ_q)^m/√(m!).   (19)

Normalisation gives |a_0|² Σ_m λ_q^(2m)/m! = |a_0|² exp(λ_q²) = 1. The probability of m bosons is therefore

p_q(m) = exp(−λ_q²) λ_q^(2m)/m!.   (20)

Its generating function is Σ_m p_q(m) z^m = exp[λ_q²(z − 1)]. The modes are independent in the product state, so the generating function of the total number is the product of these factors, exp[M(z − 1)]. This is the generating function of a Poisson law of mean M, which completes the proof of (c).

Step 9. Sudden filling produces satellites.

Let the system start in |0; 0⟩, and let the operator c† fill the level while the modes keep their state. The result is |1; 0⟩ (up to a phase). Its overlap with the eigenvector U†|1; {m_q}⟩ has the squared magnitude

P({m_q}) = |⟨1; {m_q}| U |1; 0⟩|² = |⟨{m_q}| exp(A) |0⟩|².   (21)

The operator exp(A) differs from exp(−A) by the sign of every λ_q. The recursion (19) then holds with +λ_q in place of −λ_q, and the squared amplitudes are unchanged. Equation (21) is therefore the product of the probabilities (20), which is (6).

The line without bosons has the weight

P(0) = exp(−M).   (22)

The same weights give the amplitude for finding the filled state unchanged after a time t:

⟨0; 0| c exp(−iHt/ħ) c† |0; 0⟩ = Σ P({m_q}) exp[−iE(1, {m_q})t/ħ]
= exp{−i(ε − Δ)t/ħ + Σ_q λ_q² [exp(−iw_q t/ħ) − 1]}.   (23)

The second line uses the generating function of each mode at z = exp(−iw_q t/ħ). The exponent is the cumulant form of the amplitude, and the expansion of its exponential in powers of exp(−iw_q t/ħ) returns the satellites.

Step 10. The moments confirm the shift.

The mean of the Poisson law (20) is λ_q², so the mean energy of the lines is

ε − Δ + Σ_q w_q λ_q² = ε.   (24)

The variance of m_q is also λ_q². Since the modes are independent, the variance of the energy is Σ_q w_q² λ_q² = Σ_q g_q².

Both moments also follow from H directly. Equation (1) gives

(H − ε)|1; 0⟩ = Σ_q g_q b_q†|1; 0⟩.   (25)

The right side is orthogonal to |1; 0⟩, so the mean energy is ε. Its squared norm is Σ_q g_q², which is the variance. This completes the proof of (d).

3. NUMERICAL ILLUSTRATION: AN ELECTRON TRAP IN A MODEL GATE OXIDE

The model system is an electron trap in a gate oxide, with one spin orbital coupled to two local vibrational modes. The parameters in this paragraph are assumed. With the modes held undisplaced, the filled level lies 1.2 eV below the conduction band edge, which is the zero of energy, so that ε = −1.20 eV. The boson energies are w_1 = 60 meV and w_2 = 30 meV. The coupling energies are g_1 = 90 meV and g_2 = 24 meV.

Displacements. The ratios of coupling to boson energy are λ_1 = 1.50 and λ_2 = 0.800. In the dressed state ⟨b_1⟩ = −1.50 and ⟨b_2⟩ = −0.800.

Level shift. The two modes contribute g_1²/w_1 = 135 meV and g_2²/w_2 = 19.2 meV. Their sum is Δ = 154 meV. The dressed level lies at

ε − Δ = −1.354 eV.

Boson number. The modes hold on average λ_1² = 2.25 and λ_2² = 0.640 bosons, in total M = 2.89.

Satellites. After sudden filling from the undisplaced state, the line without bosons has the weight exp(−M) = 0.0556. Four contributions to the spectrum, each from one set (m_1, m_2), are given here; contributions of equal energy add:

m_1 = 0, m_2 = 0: energy −1.354 eV, weight 0.0556
m_1 = 1, m_2 = 0: energy −1.294 eV, weight 0.125
m_1 = 2, m_2 = 0: energy −1.234 eV, weight 0.141
m_1 = 0, m_2 = 1: energy −1.324 eV, weight 0.0356

By (20), adding the m-th boson to mode q multiplies the weight by λ_q²/m. For mode 1 this factor is 1.12 at m = 2 and 0.750 at m = 3. For mode 2 it is 0.640 at m = 1. Since the factor falls with m, the largest single weight P(m_1, m_2) belongs to m_1 = 2 and m_2 = 0.

The mean energy of all lines is ε = −1.20 eV, and their standard deviation is √(g_1² + g_2²) = 93.1 meV. The dressed level of this model trap thus lies 154 meV below the mean energy of sudden filling.